# Partial sum rules below a core edge

**Student:** I integrate three optical spectra of one metal up to the same photon energy and count electrons. I expect one number, because the electrons are the same.

**Lecturer:** You get three. Let fields vary as $e^{-i\omega t}$, and write $\varepsilon=\varepsilon_1+i\varepsilon_2$ for the relative permittivity of a nonmagnetic isotropic solid, with $\sqrt{\varepsilon}=n+ik$. With $m$ the free-electron mass and $e>0$, define

$$N_\varepsilon(W)=\frac{2\varepsilon_0 m}{\pi e^2}\int_0^W\omega\,\varepsilon_2\,d\omega,\qquad
N_k(W)=\frac{4\varepsilon_0 m}{\pi e^2}\int_0^W\omega\,k\,d\omega,$$

$$N_L(W)=\frac{2\varepsilon_0 m}{\pi e^2}\int_0^W\omega\,\mathrm{Im}\!\left(-\frac1\varepsilon\right)d\omega .$$

Let $N$ be the density of valence electrons and $\Omega^2=Ne^2/(\varepsilon_0 m)$. Suppose the core electrons act below $W$ as a real constant $\varepsilon_b\ge 1$, and the valence parts of all three integrands are exhausted below $W$. Then

$$N_\varepsilon:N_k:N_L=1:\varepsilon_b^{-1/2}:\varepsilon_b^{-2},\qquad N_\varepsilon=N .$$

If the valence electrons form a Drude gas with relaxation time $\tau$, then at any $W$ in the window

$$\frac{N_\varepsilon(W)}{N}=\frac2\pi\arctan(W\tau).$$

**Student:** "All three integrands" sounds redundant. If $\varepsilon_2$ has died out, so have $k$ and the loss function.

**Lecturer:** Take the undamped gas, $\varepsilon=\varepsilon_b-\Omega^2/\omega^2$. Its absorption sits at $\omega=0$. But $\varepsilon$ is negative up to $\omega_s=\Omega/\sqrt{\varepsilon_b}$, so $k=\sqrt{\Omega^2/\omega^2-\varepsilon_b}$ there, and

$$\int_0^{\omega_s}\omega k\,d\omega=\int_0^{\omega_s}\sqrt{\Omega^2-\varepsilon_b\omega^2}\,d\omega=\frac{\pi\Omega^2}{4\sqrt{\varepsilon_b}},$$

the area of a quarter ellipse. The loss function sits at $\omega_s$, where $\varepsilon$ vanishes. So $W$ must lie above $\omega_s$ as well as above the absorption.

**Student:** The quarter ellipse already gives $N_k=N\varepsilon_b^{-1/2}$. But that is one special spectrum.

**Lecturer:** Then let us treat damped and bound valence electrons too, twice, by different methods.

## First derivation: a contour in the frequency plane

**Lecturer:** Describe the valence electrons by damped oscillators:

$$\varepsilon(\omega)=\varepsilon_b+\sum_j\frac{\Omega_j^2}{\omega_j^2-\omega^2-i\gamma_j\omega},\qquad \sum_j\Omega_j^2=\Omega^2,\quad\gamma_j>0 .$$

The sum is finite. A term with $\omega_j=0$ is a Drude term with $\tau=1/\gamma_j$. Inside the window this function is the permittivity. Above the window I continue it by the same formula, and call it the valence function.

**Student:** You will want to integrate $\sqrt\varepsilon$ and $-1/\varepsilon$ in the upper half plane. A zero of $\varepsilon$ there would ruin both.

**Lecturer:** So we exclude it. Put $\omega=x+iy$ with $y>0$. The denominator of term $j$ is

$$\omega_j^2-x^2+y^2+\gamma_jy-ix(2y+\gamma_j).$$

For $x>0$ its imaginary part is negative, so each term of $\varepsilon$ has a positive imaginary part. For $x<0$ the sign is reversed. For $x=0$ each denominator is positive, so $\varepsilon$ is real and at least $\varepsilon_b$. Hence $\varepsilon$ avoids zero and the negative real axis throughout the upper half plane. It has no poles there either, since no denominator vanishes. Therefore

$$F(\varepsilon)=\varepsilon,\qquad F(\varepsilon)=\sqrt\varepsilon,\qquad F(\varepsilon)=-1/\varepsilon$$

are all analytic there, with the principal root, which gives $k>0$ for $\omega>0$.

**Student:** A metal still has a pole at $\omega=0$, on your path.

**Lecturer:** Near it $\varepsilon$ grows as $1/\omega$, so $\omega F$ stays bounded for all three choices. A small semicircle around the origin contributes an amount that vanishes with its radius.

Now write $f(\omega)=F(\varepsilon(\omega))$ and integrate $\omega f$ along the real axis from $-W$ to $W$ and back along the arc $\omega=We^{i\theta}$. Cauchy's theorem gives zero for the closed path. On the real axis $f(-\omega)=f(\omega)^*$, so that part equals $2i\int_0^W\omega\,\mathrm{Im}f\,d\omega$. On the arc $\omega\,d\omega=iW^2e^{2i\theta}d\theta$. Thus

$$\int_0^W\omega\,\mathrm{Im}f\,d\omega=-\frac{W^2}{2}\int_0^\pi e^{2i\theta}f(We^{i\theta})\,d\theta .$$

**Student:** That holds at finite $W$?

**Lecturer:** Yes, no limit has been taken. A constant in $f$ drops out, because $\int_0^\pi e^{2i\theta}d\theta=0$. Next expand for large $|\omega|$:

$$\varepsilon-\varepsilon_b=-\frac{\Omega^2}{\omega^2}+\frac{i}{\omega^3}\sum_j\Omega_j^2\gamma_j+O(\omega^{-4}),$$

$$f=F(\varepsilon_b)-F'(\varepsilon_b)\frac{\Omega^2}{\omega^2}+O(\omega^{-3}).$$

The term in $\omega^{-2}$ cancels the factor $W^2e^{2i\theta}$, and the arc yields

$$\int_0^W\omega\,\mathrm{Im}f\,d\omega=\frac\pi2F'(\varepsilon_b)\,\Omega^2+O(1/W).$$

The derivatives are

| $F$ | $F'(\varepsilon_b)$ | limit of the integral | electron number |
|---|---|---|---|
| $\varepsilon$ | $1$ | $\pi\Omega^2/2$ | $N$ |
| $\sqrt\varepsilon$ | $1/(2\sqrt{\varepsilon_b})$ | $\pi\Omega^2/(4\sqrt{\varepsilon_b})$ | $N\varepsilon_b^{-1/2}$ |
| $-1/\varepsilon$ | $1/\varepsilon_b^2$ | $\pi\Omega^2/(2\varepsilon_b^2)$ | $N\varepsilon_b^{-2}$ |

The last column uses the three definitions, including the factor 4 for $k$.

**Student:** You sent $W$ to infinity, but the core edge is in the way.

**Lecturer:** The limit belongs to the valence function, not to the metal. Its integral up to $W$ is the limit minus its tail above $W$, and "exhausted" means that this tail is dropped. The expansion gives the tail's leading term:

$$\int_W^\infty\omega\,\mathrm{Im}f\,d\omega\simeq\frac{F'(\varepsilon_b)}{W}\sum_j\Omega_j^2\gamma_j .$$

Divide by the full integral. The missing fraction is $2\sum_j\Omega_j^2\gamma_j/(\pi\Omega^2W)$, in which $F'$ has cancelled. To order $1/W$ all three numbers fall short by the same fraction, so their ratios have no correction of that order.

**Student:** And the arctangent?

**Lecturer:** For a single Drude term the constant $\varepsilon_b$ drops out of the arc, and the rest of the integrand is

$$\omega(\varepsilon-\varepsilon_b)=-\frac{\Omega^2}{\omega+i/\tau}.$$

Its integral is $-\Omega^2\ln(\omega+i/\tau)$. The number $\omega+i/\tau$ has the same modulus at both ends of the arc, and its argument rises from $\varphi$ to $\pi-\varphi$ with $\varphi=\arctan[1/(W\tau)]$. The rise is $\pi-2\varphi=2\arctan(W\tau)$. The arc therefore contributes $-2i\,\Omega^2\arctan(W\tau)$, and the closed path gives

$$\int_0^W\omega\,\varepsilon_2\,d\omega=\Omega^2\arctan(W\tau).$$

Multiplication by $2\varepsilon_0m/(\pi e^2)=2N/(\pi\Omega^2)$ gives the stated law.

## Second derivation: a kick and its first instant

**Student:** The contour hides the electrons. Why should a high-frequency expansion count them?

**Lecturer:** Then leave the frequency plane and kick them. In the time domain the displacement is

$$\frac{D(t)}{\varepsilon_0}=\varepsilon_bE(t)+\int_0^\infty g(s)\,E(t-s)\,ds .$$

Apply $E(t)=J\,\delta(t)$. Each valence electron, free or bound, gains the velocity $-eJ/m$. Bounded restoring and drag forces need time to change this velocity, so they do not affect its initial value. The polarization therefore starts from zero at the rate $Ne^2J/m$. Since the valence polarization is $\varepsilon_0\,g(t)J$,

$$g(0)=0,\qquad g'(0^+)=\frac{Ne^2}{\varepsilon_0m}=\Omega^2 .$$

**Student:** So the initial slope counts electrons. How does it enter an integral over a spectrum?

**Lecturer:** Let $q(t)$ be the kernel of any of the three functions: $f(\omega)=F(\varepsilon_b)+\int_0^\infty q(t)e^{i\omega t}dt$. Take $q(0)=0$ and $q'$ absolutely integrable. For $\mathrm{Im}\,\omega>0$ an integration by parts gives

$$\omega\,[f(\omega)-F(\varepsilon_b)]=i\int_0^\infty q'(t)e^{i\omega t}dt .$$

The right side is continuous down to the real axis, and its imaginary part there gives

$$\omega\,\mathrm{Im}f=\int_0^\infty q'(t)\cos\omega t\,dt .$$

Integrate over $\omega$ from 0 to $W$. Integrability of $q'$ allows the order of integration to be exchanged:

$$\int_0^W\omega\,\mathrm{Im}f\,d\omega=\int_0^\infty q'(t)\,\frac{\sin Wt}{t}\,dt .$$

As $W$ grows, Dirichlet's integral theorem turns the right side into $\tfrac\pi2q'(0^+)$, provided $q'$ has bounded variation near $t=0$.

**Student:** That settles $\varepsilon$, with $q=g$. But a kick does not act on a refractive index.

**Lecturer:** It need not. Products of transforms are convolutions of kernels, $(a*b)(t)=\int_0^ta(s)\,b(t-s)\,ds$. Let $r$ be the kernel of $\sqrt\varepsilon$, whose constant part is $+\sqrt{\varepsilon_b}$. Squaring gives

$$2\sqrt{\varepsilon_b}\,r+r*r=g .$$

Let $\ell$ be the kernel of $-1/\varepsilon$, whose constant part is $-1/\varepsilon_b$. The product of $-1/\varepsilon$ and $\varepsilon$ is $-1$, so

$$\varepsilon_b\,\ell-\frac{g}{\varepsilon_b}+\ell*g=0 .$$

**Student:** Now you must solve two integral equations, one of them nonlinear.

**Lecturer:** We need their slopes at $t=0$. For kernels bounded near zero, a convolution over $[0,t]$ vanishes as $t\to0$, so $g(0)=0$ forces $r(0)=\ell(0)=0$. Differentiate the convolutions:

$$(r*r)'(t)=\int_0^tr'(s)\,r(t-s)\,ds,\qquad(\ell*g)'(t)=\int_0^t\ell(s)\,g'(t-s)\,ds .$$

Both vanish as $t\to0$, because in each a bounded kernel multiplies an integrable one over a shrinking interval. What remains is

$$r'(0^+)=\frac{\Omega^2}{2\sqrt{\varepsilon_b}},\qquad\ell'(0^+)=\frac{\Omega^2}{\varepsilon_b^2}.$$

Multiplied by $\pi/2$, the slopes $g'(0^+)$, $r'(0^+)$ and $\ell'(0^+)$ are the three spectral integrals. With the definitions they give $N$, $N\varepsilon_b^{-1/2}$ and $N\varepsilon_b^{-2}$ again.

**Student:** Can I see one of these kernels, so that I can believe the slope?

**Lecturer:** For the Drude gas with $\gamma=1/\tau$,

$$-\frac1\varepsilon+\frac1{\varepsilon_b}=\frac{\omega_s^2/\varepsilon_b}{\omega_s^2-\omega^2-i\gamma\omega}.$$

This is a damped oscillator. For $\gamma<2\omega_s$ its kernel is

$$\ell(t)=\frac{\omega_s^2}{\varepsilon_b\nu}\,e^{-\gamma t/2}\sin\nu t,\qquad\nu^2=\omega_s^2-\frac{\gamma^2}{4}.$$

Its initial slope is $\omega_s^2/\varepsilon_b=\Omega^2/\varepsilon_b^2$. One factor $1/\varepsilon_b$ comes from $\omega_s^2$, the other from the prefactor.

**Student:** Does the kick also give the arctangent?

**Lecturer:** After the kick the Drude velocity decays as $e^{-t/\tau}$, so $g'(t)=\Omega^2e^{-t/\tau}$. The finite-$W$ formula asks for

$$A(W)=\int_0^\infty e^{-t/\tau}\,\frac{\sin Wt}{t}\,dt .$$

Differentiate with respect to $W$:

$$\frac{dA}{dW}=\int_0^\infty e^{-t/\tau}\cos Wt\,dt=\frac{\tau}{1+W^2\tau^2}.$$

Since $A(0)=0$, $A=\arctan(W\tau)$, and $N_\varepsilon(W)/N=(2/\pi)\arctan(W\tau)$ as before.

## Numbers for a model metal line

**Student:** Put numbers in. I want to see whether the cutoff can be both high enough and low enough.

**Lecturer:** Take a model metal line with an assumed valence density $N=$ 1.8 × 10²⁹ $\mathrm{m^{-3}}$, an assumed $\varepsilon_b=$ 1.05, an assumed Drude width $\hbar/\tau=$ 0.5 eV and an assumed core edge at 73 eV. Then $\hbar\Omega=$ 15.8 eV and $\hbar\omega_s=$ 15.4 eV. Integrate to $\hbar W=$ 30 eV with constant $\varepsilon_b$:

| number | value over $N$ | ratio to $N_\varepsilon$ | predicted ratio |
|---|---|---|---|
| $N_\varepsilon$ | 0.9894 | 1 | 1 |
| $N_k$ | 0.9650 | 0.9754 | 0.9759 |
| $N_L$ | 0.8952 | 0.9048 | 0.9070 |

The computed ratios agree with the predicted powers to within one percent.

**Student:** And if I stop at 12 eV? More than nine tenths of the Drude absorption is counted there.

**Lecturer:** There $N_\varepsilon/N=$ 0.973, but $N_L/N=$ 0.00891. The cutoff lies below $\omega_s$, so the loss peak has not been counted. This is the case that the condition $W>\omega_s$ excludes.

**Student:** How high a cutoff does a given fraction need?

**Lecturer:** Invert the arctangent: a fraction $p$ needs $W\tau=\tan(\pi p/2)$. For nine tenths of the electrons in this model, $\hbar W=$ 3.16 eV.

**Student:** I still object to the constant. The core response must rise towards its edge.

**Lecturer:** Bound the rise. Let the core consist of undamped oscillators with strengths $\Omega_c^2$ and frequencies $\omega_c\ge\omega_e$, where $\omega_e$ is the edge, and let $\varepsilon_b$ be the static value $1+\sum_c\Omega_c^2/\omega_c^2$. For $\omega\le W<\omega_e$ the background exceeds $\varepsilon_b$ by

$$\sum_c\frac{\Omega_c^2}{\omega_c^2}\,\frac{\omega^2}{\omega_c^2-\omega^2}\le(\varepsilon_b-1)\frac{W^2}{\omega_e^2-W^2}.$$

In the model the bound is 0.0102, against $\varepsilon_b-1=$ 0.050. The table sets this rise to zero.

**Student:** Then where are the electrons that $N_L$ fails to count?

**Lecturer:** Above the cutoff. Let $N_c$ be the core density and apply the first derivation to all electrons together, with background 1 and a core damping that tends to zero. Then $F'(1)$ gives $N+N_c$ for each of the three full integrals. Subtract the valence parts found below $W$. Above $W$ the three spectra must contain

$$N_c,\qquad N_c+N\left(1-\varepsilon_b^{-1/2}\right),\qquad N_c+N\left(1-\varepsilon_b^{-2}\right)$$

for $\varepsilon_2$, $k$ and the loss function. Core polarization moves weight in $k$ and in the loss function to energies above $W$ and leaves the totals unchanged.

**Student:** Can I test data without knowing $\varepsilon_b$?

**Lecturer:** Eliminate it from the ratios:

$$\frac{N_L}{N_\varepsilon}=\left(\frac{N_k}{N_\varepsilon}\right)^4,\qquad\varepsilon_b=\sqrt{\frac{N_\varepsilon}{N_L}} .$$

The first relation tests the premises, and the second then supplies $\varepsilon_b$.

## What each route assumes

**Student:** Both routes use causality. Are they really independent?

**Lecturer:** Compare their premises. Both share these:

- The solid is isotropic, linear and nonmagnetic, and the field is uniform on the scale of the electron motion.
- The driving force on a valence electron comes from the macroscopic field $E$, and its inertia is the free mass $m$.
- The core background is a real constant in the window, and the tails of the valence function above $W$ are dropped.

The contour route adds these:

- The valence response is a finite sum of oscillators with positive strengths and positive damping.
- The strengths add up to $\Omega^2$. This is where the electron count enters.

From these it proves that $\sqrt\varepsilon$ and $-1/\varepsilon$ are analytic in the upper half plane.

The kick route adds these:

- The forces other than the kick are bounded, so that the velocity gained is $-eJ/m$. This is where the electron count enters.
- The kernels $g$, $r$ and $\ell$ exist and are bounded near $t=0$. Their derivatives are absolutely integrable and have bounded variation near $t=0$.

It needs no oscillator form and no closed contour.

**Student:** So the first route proves analyticity from a specific model, and the second accepts regular kernels but leaves the forces general.

**Lecturer:** Yes. And $F'(\varepsilon_b)$ appears in both: in the first as the coefficient of $-\Omega^2/\omega^2$ at high frequency, in the second as the factor between the initial slope of a kernel and $\Omega^2$.